\section*{Potential Growth and Charge Compensation in Polar Oxide Slabs}

\section{What fails without compensation}

Suppose an isolated oxide film is built from alternately charged planes and its end planes keep their bulk charge. Each added repeat then raises the potential across the film by the same amount. A device model built this way predicts a voltage that grows without limit, and a calculation for such an isolated slab does not converge with thickness. For the LaAlO$_3$ film treated below, four cells already carry 3.77~V. An electron crossing them gains 3.77~eV, more than the 3.2~eV assumed to move an electron from the surface to the interface. With a uniform permittivity, the charge that stops this growth follows from the plane charge and the plane spacings alone: the permittivity sets how fast the potential grows, but not how much charge is needed. For evenly spaced planes in a centrosymmetric crystal, as in this film, symmetry makes the result independent of that assumption.

\section{Model and sign convention}

The slab has $N$ neutral pairs of planes stacked along $z$. Each pair is a plane of charge density $+\sigma$ followed, a distance $R_1$ higher, by a plane of density $-\sigma$. The gap between pairs is $R_2$, and the repeat length is $c=R_1+R_2$. The bottom plane is therefore positive and the top plane negative. The slab is isolated, with no field outside it. Here $\sigma$ is the formal ionic charge per area; covalency and ion shifts belong to the dielectric response. Between the end planes this response is described by a uniform permittivity $\epsilon=\epsilon_0\epsilon_r$.

Real planes consist of ions. A lateral Fourier component $\sigma_{\mathbf G}$ of the charge in a plane at $z=0$ produces a potential obeying
\begin{equation}
\phi_{\mathbf G}''-G^2\phi_{\mathbf G}=-\frac{\sigma_{\mathbf G}}{\epsilon_0}\,\delta(z),
\qquad
\phi_{\mathbf G}=\frac{\sigma_{\mathbf G}}{2\epsilon_0 G}\,e^{-G|z|}.
\end{equation}
The prefactor follows from the jump of $\phi_{\mathbf G}'$ at the plane, which is $-\sigma_{\mathbf G}/\epsilon_0$. A few lattice constants outside the slab only the average, $G=0$, survives. The potential difference between the two sides is therefore that of uniformly charged planes.

\section{Growth of the potential}

Let $D$ be the displacement along $+z$. By Gauss's law it jumps by the charge density of each plane crossed. Starting from $D=0$ below the slab, $D=\sigma$ inside each pair, $D=0$ between pairs, and $D=0$ again above the slab. Define the drop as the potential below minus the potential above:
\begin{equation}
V_N=\int E\,dz=\frac{1}{\epsilon}\int D\,dz=\frac{N\sigma R_1}{\epsilon_0\epsilon_r}.
\label{eq:bare}
\end{equation}
The field never reverses, so the contributions add. With
\begin{equation}
P_0=\frac{\sigma R_1}{c},
\end{equation}
the mean field over a repeat is $P_0/(\epsilon_0\epsilon_r)$. It does not depend on thickness, which is why the potential diverges as $N\to\infty$. The divergence belongs to the model with fixed charges; Section~\ref{sec:transfer} gives its electronic limit.

\section{The charge that stops the growth}

Place $-q$ on the positive bottom plane and $+q$ on the negative top plane. The slab stays neutral. Now $D=\sigma-q$ inside each of the $N$ pairs and $D=-q$ in each of the $N-1$ gaps between them, so
\begin{align}
\epsilon V_N(q)&=N(\sigma-q)R_1-(N-1)qR_2 \nonumber\\
&=N\sigma R_1-q\,[N(R_1+R_2)-R_2] \nonumber\\
&=N\sigma R_1-q\,(Nc-R_2).
\label{eq:Vq}
\end{align}
The length $Nc-R_2$ is the distance between the end planes. One more repeat changes the drop by
\begin{equation}
V_{N+1}(q)-V_N(q)=\frac{\sigma R_1-qc}{\epsilon_0\epsilon_r},
\label{eq:growth}
\end{equation}
which vanishes at
\begin{equation}
\boxed{\,q^*=\frac{\sigma R_1}{c}=P_0\,}
\label{eq:qstar}
\end{equation}
The permittivity divides the whole of Eq.~(\ref{eq:growth}) and drops out of its zero. Inserting $q^*$ in Eq.~(\ref{eq:Vq}) leaves
\begin{equation}
V_N(q^*)=\frac{1}{\epsilon}\left[N\sigma R_1-\frac{\sigma R_1}{c}(Nc-R_2)\right]
=\frac{\sigma R_1R_2}{c\,\epsilon_0\epsilon_r}.
\label{eq:step}
\end{equation}
Compensation thus removes the growth but leaves a constant step. The size of the step depends on applying a uniform permittivity to fields that alternate within one cell. For unequal spacings $q^*$ depends on it as well. If the two kinds of gap have permittivities $\epsilon_1$ and $\epsilon_2$, the growth per repeat is $(\sigma-q)R_1/\epsilon_1-qR_2/\epsilon_2$, which vanishes at $q=\sigma(R_1/\epsilon_1)/(R_1/\epsilon_1+R_2/\epsilon_2)$. For $R_1/c=1/4$ and $\epsilon_2=2\epsilon_1$ this is $0.4\sigma$ instead of $0.25\sigma$. When symmetry makes the two gaps equivalent, $R_1=R_2$ and $\epsilon_1=\epsilon_2$, and $q^*=\sigma/2$ is secure.

Equations (\ref{eq:Vq}) and (\ref{eq:qstar}) were tested against a finite-volume solution of Poisson's equation for $R_1/c=1/4,1/2,3/4$ and $\epsilon_r=1,5,24$. The drops for $N=1,3,20$ agreed to $10^{-7}$~V. The charge of zero growth, found by root search, agreed with $q^*$ to $10^{-7}\sigma$.

\subsection{Where the charge sits}

If each compensating charge lies a distance $h$ outside its end plane, in vacuum, two further regions carry $D=-q$. They add $-2qh/\epsilon_0$ to the drop. This does not depend on $N$, so $q^*$ is unchanged, as the same root search confirmed for $h=5c/8$. The constant can still be large. For the film below, $h=0.1$~nm gives about $-12$~V, because nothing screens those regions in this model. At $q=q^*$, a low total drop therefore requires the charge to lie close to the end planes or in a polarizable medium.

\subsection{Response that is not linear}

Let $E$ be the mean interior field and $\Delta P(E)$ the polarization it induces, measured from the bulk crystal at zero mean field, so that $\Delta P(0)=0$. The pairs have their positive plane below, so their own polarization along $+z$ is $-P_0$. This takes the bulk polarization at zero mean field to be that of the formal charges, with $R_1$ the spacing in that state. It is exact when symmetry fixes the polarization, as for the evenly spaced (001) planes of a centrosymmetric perovskite. Otherwise covalency displaces the electron centres even at zero field, and $P_0$ must be replaced by the computed bulk polarization, which differs from $\sigma R_1/c$. The added charge $-q$ at the bottom fixes the total displacement:
\begin{equation}
\epsilon_0E-P_0+\Delta P(E)=-q
\quad\Longrightarrow\quad
\epsilon_0E+\Delta P(E)=P_0-q .
\label{eq:nonlinear}
\end{equation}
Setting $E=0$ gives $q=P_0$, whatever the shape of $\Delta P$. If the left side increases steadily with $E$, the converse also holds: $q=P_0$ leaves $E=0$ as the only solution. For $\Delta P=\epsilon_0(\epsilon_r-1)E$ the linear result returns. The argument fails for a material that can hold several polarizations at zero field, such as a ferroelectric; $P_0$ must then be taken for the state actually present.

A test used planes with $R_1=R_2$ on springs with restoring force proportional to $t+t^3$, where $t$ is the displacement in units of $0.1c$. The stiffness was chosen so that an uncompensated slab has $t+t^3=1$, or $t\approx0.68$. Both planes of a pair move inward, and $R_1=0.5c$ shrinks by $0.2tc$. The growth should fall to $1-0.4t\approx0.73$ of its rigid value; the computed ratio is 0.727. The growth vanished at $q=\sigma/2$, was positive at $0.45\sigma$ and negative at $0.55\sigma$. Equal spacings are the case fixed by symmetry. For a rest spacing of $c/4$ the planes still feel a force at zero mean field, the spacing relaxes to $0.14c$, and the growth vanishes at $0.14\sigma$; $R_1$ in $q^*$ is the relaxed spacing.

\subsection{The other termination}

At compensation the bottom plane carries $\sigma-q^*=\sigma R_2/c$. If that plane is removed and a positive plane is added at the top, the slab starts with a negative plane and its pairs have spacing $R_2$. The same derivation with reversed polarity gives the compensating magnitude $\sigma R_2/c$. The magnitudes for the two terminations add up to $\sigma$. They are equal when the planes are evenly spaced, and each is then $\sigma/2$.

\section{Slab between connected electrodes}

The result changes form if the slab is not isolated. Let two electrodes at equal potential enclose it, with total vacuum gap $w$ and no charge added to the end planes. The electrodes impose an extra uniform displacement $D_0$, and the total drop must vanish:
\begin{equation}
\frac{N\sigma R_1}{\epsilon_0\epsilon_r}
+D_0\left(\frac{Nc-R_2}{\epsilon_0\epsilon_r}+\frac{w}{\epsilon_0}\right)=0,
\qquad
D_0=-\frac{N\sigma R_1}{Nc-R_2+\epsilon_r w}.
\end{equation}
The bottom electrode carries $D_0$, which is negative and faces the positive end. For $Nc\gg\epsilon_r w$ and $N\gg1$ its magnitude tends to $\sigma R_1/c$: the electrodes supply $q^*$. A periodic slab calculation without a dipole correction imposes the same zero total drop, with $w$ the vacuum thickness. Its interior field then depends on $w$, and it does not represent an isolated slab.

\section{Electronic limit of the divergence}
\label{sec:transfer}

Let $\Delta$ be the energy needed to move an electron from the negative end to the positive end in the absence of the slab field. The field energy per area is
\begin{equation}
W(q)=\frac{N(\sigma-q)^2R_1+(N-1)q^2R_2}{2\epsilon},
\end{equation}
and its derivative is
\begin{equation}
\frac{dW}{dq}=-\frac{N(\sigma-q)R_1-(N-1)qR_2}{\epsilon}=-V_N(q).
\end{equation}
Adding the transfer cost $q\Delta/e$ and setting the total derivative to zero gives $V_N(q)=\Delta/e$. The second derivative, $(Nc-R_2)/\epsilon$, is positive, so this is a minimum. If $eV_N(0)<\Delta$, the energy rises from $q=0$ and nothing is transferred. Otherwise Eq.~(\ref{eq:Vq}) gives
\begin{equation}
q=\frac{N\sigma R_1-\epsilon_0\epsilon_r\Delta/e}{Nc-R_2}.
\label{eq:transfer}
\end{equation}
Subtracting $q^*$ shows the approach to full compensation:
\begin{equation}
q-q^*=\frac{q^*R_2-\epsilon_0\epsilon_r\Delta/e}{Nc-R_2}.
\end{equation}
For large $N$ the difference falls as $1/N$. It is negative when $\Delta/e$ exceeds the step of Eq.~(\ref{eq:step}).

The electrons also fill a band. One parabolic band of mass $m$ in two dimensions has $m/(\pi\hbar^2)$ states per area and energy, spin included, so a density $n=q/e$ has filling energy $\pi\hbar^2n/m$. The condition becomes $V_N(q)=\Delta/e+\pi\hbar^2q/(me^2)$, hence
\begin{equation}
q=\frac{N\sigma R_1-\epsilon_0\epsilon_r\Delta/e}
{Nc-R_2+\epsilon_0\epsilon_r\pi\hbar^2/(me^2)} .
\label{eq:fill}
\end{equation}
The thick-film limit is still $q^*$. Direct minimization of the energy for $N=2,3,4,6,20$ agreed to $10^{-5}\sigma$ with both expressions, taken as zero where they are negative.

\section{LaAlO$_3$ on SrTiO$_3$(001)}

The film alternates LaO$^+$ and AlO$_2^-$ planes on a TiO$_2$-terminated substrate whose own planes are formally neutral. The electron gas at this interface can serve as a channel. The inputs are rough typical values: $a=0.39$~nm, $c=0.38$~nm, $R_1=R_2=0.19$~nm, $\epsilon_r=24$ and $\Delta=3.2$~eV. One elementary charge per surface cell gives
\begin{equation}
\sigma=\frac{e}{a^2}=105.3~\mu\mathrm{C/cm^2},\qquad
q^*=\frac{\sigma}{2}=52.7~\mu\mathrm{C/cm^2}.
\end{equation}
This is half an electron per surface cell, or $3.29\times10^{14}$~cm$^{-2}$.

Without screening, one cell contributes $\sigma R_1/\epsilon_0=22.60$~V. A direct sum over La$^{3+}$, Al$^{3+}$ and O$^{2-}$ point ions gives 22.60~V for one cell and 45.21~V for two, which confirms the plane average. With screening,
\begin{equation}
\frac{22.60~\mathrm V}{24}=0.942~\mathrm V\ \text{per cell},\qquad
\frac{0.942~\mathrm V}{0.38~\mathrm{nm}}=24.8~\mathrm{MV/cm}.
\end{equation}
Transfer starts at $3.2/0.942=3.40$ cells, so four is the first whole number. There the untransferred drop would be 3.77~V. Transfer holds it at 3.20~V with $q/q^*=0.172$. The ratio reaches 0.695 at 10 cells and 0.971 at 100, so the full half electron is a thick-film limit and not the charge at onset. The numerical output lists further thicknesses.

Suppose fixed charge supplies $q=(1-f)q^*$. For $R_1=R_2$, Eq.~(\ref{eq:Vq}) becomes
\begin{equation}
V_N=(0.942~\mathrm V)\left[fN+\frac{1-f}{2}\right].
\end{equation}
A shortfall of 10\% keeps the drop below 3.2~V up to 29 cells, with the other inputs fixed. A thicker film needs a closer match.

\subsection{Size of the neglected effects}

\textbf{Band filling.} For one band of mass $0.7m_e$, filling lowers the four-cell density from $5.66\times10^{13}$ to $4.22\times10^{13}$~cm$^{-2}$, a reduction of 25\%. The filling energy is then 0.14~eV; at full $q^*$ it would be 1.1~eV. Several occupied bands would reduce it. The holes left at the surface also fill a band; this is not counted here and would lower the density further.

\textbf{Gas depth.} Placing the four-cell charge 2~nm inside a substrate of permittivity 300 changes the drop by $-0.07$~V, in magnitude about 2\% of $\Delta/e$. The effect on the charge is larger. Holding the total drop at $\Delta/e$ adds $24\times2/300=0.16$~nm to the 1.33~nm in the denominator of Eq.~(\ref{eq:transfer}), so the density falls by about 11\%. A lower permittivity in the interface field would make both changes larger. The electrons occupy Ti sites, at least half a cell below the LaO plane; with $\epsilon_r=24$ across that half cell, this alone lowers the four-cell $q/q^*$ from 0.172 to 0.151.

\textbf{Ion shifts.} With electronic permittivity 4, the ionic part of the response without transfer is $q^*(24-4)/24$. Nominal charges give a dipole $6e\delta$ per cell when both cations shift by $\delta$ against the oxygen ions. This requires $\delta=0.026$~nm, or 6.9\% of $c$. Linear response is not assured at such a shift, so the onset is uncertain through $\epsilon_r$. With $\Delta$ and the geometry fixed, $\epsilon_r=20$ gives 2.83 cells and $\epsilon_r=28$ gives 3.96. The first conducting thickness is then three or four cells.

\textbf{Breakdown and tunnelling.} The uncompensated field is 2.5 times a rough breakdown field of 10~MV/cm, so a thick film could not be expected to hold it. At four cells the field is still high after transfer: 3.20~V across 1.33~nm is 24~MV/cm. The onset estimate therefore assumes that so thin a film withstands more than this rough breakdown field. For four cells, a rectangular barrier of 2.8~eV and 1.33~nm, with mass $0.5m_e$ and $10^{13}$ attempts per second, gives a rate near $10^6$~s$^{-1}$. Equilibrium is then reached quickly, but the rate is uncertain by many orders of magnitude: the same barrier gives about $10^3$~s$^{-1}$ for mass $m_e$ and $10^{-1}$~s$^{-1}$ for $2m_e$, while a barrier that vanishes at the valence band edge gives higher rates. The exponent, 16.1 here, grows in proportion to the width. For ten cells the same estimate, taken from surface to interface, gives only about $10^{-6}$~s$^{-1}$. This does not show that a thick film stays uncompensated. In the full field, valence electrons inside the film can reach the interface over a shorter distance, and the holes they leave can drift to the surface. That path lengthens as the transferred charge lowers the field, and its rate depends strongly on the barrier shape, so this rough estimate does not settle how closely a thick film approaches equilibrium.

\textbf{Temperature.} The thermal energy at 300~K is 0.026~eV, below 1\% of $\Delta$ and about a fifth of the four-cell filling energy of 0.14~eV. The zero-temperature filling of the electron band is therefore a good approximation at four cells for $\epsilon_r=24$; a heavy hole band at the surface would add a thermal change of several percent. Close to onset the approximation fails: for $\epsilon_r=28$ the four-cell density at 300~K is about two to three times its zero-temperature value.

\subsection{Comparison with real films}

Conduction at this interface is observed from roughly four cells upward, near the model's onset. Since the inputs are rough, this agreement does not establish the mechanism. Mobile densities inferred from transport are often of order $10^{13}$~cm$^{-2}$, well below $q^*$. The assumption most open to failure is that electrons from the film's surface valence band are the sole source of charge. Oxygen vacancies at the film surface, adsorbates and the exchange of unlike-charged cations between the film surface and the substrate can also supply it. An exchange confined to the interface cannot, because it is neutral overall and leaves the growth per cell unchanged. The same holds for oxygen vacancies in the substrate: they give carriers, but a vacancy with its electrons is neutral on the interface side. A source that lowers the transfer cost by 0.94~eV brings the onset forward by one cell, with $\epsilon_r$ fixed. Such sources change which charges compensate the film and at what thickness. They leave $q^*$ unchanged as long as the film interior keeps its formal plane charges and spacings.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough typical values, LaAlO3 on SrTiO3)
in-plane lattice constant a = 0.39 nm
repeat length c = 0.38 nm; R1 = R2 = 0.19 nm
film relative permittivity = 24
transfer cost = 3.2 eV
UNCOMPENSATED FILM
plane charge sigma = 105.3 uC/cm2
unscreened potential per cell = 22.60 V
point-ion sum, 1 cell, unscreened = 22.60 V
point-ion sum, 2 cells, unscreened = 45.21 V
screened potential per cell = 0.942 V
mean field in film = 24.8 MV/cm
COMPENSATION
cancelling charge q* = 52.7 uC/cm2
q* per surface cell = 0.50 electrons
q* as sheet density = 3.29e+14 cm^-2
step left at q* = 0.471 V
spring model: growth / rigid growth at q=0 = 0.727
ONSET OF TRANSFER
transfer cost / potential per cell = 3.40 cells
first whole number of cells with transfer = 4
cells | V without transfer (V) | V with transfer (V) | q/q*
   1 |    0.94 |  0.94 | 0.000
   2 |    1.88 |  1.88 | 0.000
   3 |    2.83 |  2.83 | 0.000
   4 |    3.77 |  3.20 | 0.172
   5 |    4.71 |  3.20 | 0.356
   6 |    5.65 |  3.20 | 0.473
  10 |    9.42 |  3.20 | 0.695
  20 |   18.84 |  3.20 | 0.851
 100 |   94.18 |  3.20 | 0.971
NEGLECTED EFFECTS (rough), film of 4 cells
transferred density, no filling energy = 5.66e+13 cm^-2
electron mass in gas = 0.7 m_e, one band
transferred density with filling = 4.22e+13 cm^-2
filling energy at that density = 0.144 eV
filling energy at full q* = 1.12 eV
gas depth = 2 nm, substrate permittivity = 300
substrate drop, no-filling density = 0.068 V
electronic permittivity = 4
cation-oxygen shift without transfer = 0.026 nm
that shift / repeat length = 6.9 %
rough breakdown field = 10 MV/cm
film field / breakdown field = 2.5
barrier 2.8 eV, 1.33 nm, mass 0.5 m_e, attempts 1e+13 1/s
tunnelling exponent = 16.1
tunnelling rate = 1e+06 1/s
thermal energy at 300 K = 0.026 eV
onset for permittivity 20 = 2.83 cells
onset for permittivity 28 = 3.96 cells
\end{verbatim}
